# Free-carrier absorption by acoustic phonons: the three-halves wavelength law: a numerical check

```python
"""
Free-carrier absorption assisted by acoustic deformation-potential phonons.

Result under test (SI units), with x = hbar*omega/(kB*T):
  alpha = alpha_inf * F(x)
  alpha_inf = sqrt(2) N e^2 Xi^2 kB T sqrt(m)
              / (3 pi n eps0 c c_l hbar^(7/2) omega^(3/2))
  F(x) = sqrt(x/pi) exp(x/2) K_2(x/2) (1 - exp(-x))  ->  1 for large x
so alpha varies as wavelength^(3/2) when hbar*omega >> kB*T.

N: carrier density, Xi: deformation potential, m: band mass, n: refractive
index, c_l: longitudinal elastic constant, K_2: modified Bessel function.
Material inputs are rough typical values for electrons in silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import kve, roots_genlaguerre

hbar, e, m0 = const.hbar, const.e, const.m_e
eps0, c, kB = const.epsilon_0, const.c, const.k

# ---------------- example inputs ----------------
T = 300.0
N = 1e23                      # 1/m^3
wavelength = 1550e-9          # m
n_index = 3.45
Xi = 9.0 * e                  # J
c_l = 1.66e11                 # Pa
rho = 2330.0                  # kg/m^3
m_long, m_trans = 0.92 * m0, 0.19 * m0
m = (m_long * m_trans**2) ** (1 / 3)
kT = kB * T
omega = 2 * np.pi * c / wavelength
photon = hbar * omega
x_example = photon / kT
v_sound = np.sqrt(c_l / rho)
coupling = Xi**2 * kT / c_l   # |V|^2 times volume, both phonon processes


def alpha_asymptotic(w):
    return (np.sqrt(2) * N * e**2 * Xi**2 * kT * np.sqrt(m)
            / (3 * np.pi * n_index * eps0 * c * c_l * hbar**3.5 * w**1.5))


def thermal_factor(x):
    return np.sqrt(x / np.pi) * kve(2, x / 2) * (-np.expm1(-x))


def alpha_closed(w):
    return alpha_asymptotic(w) * thermal_factor(hbar * w / kT)


def wavelength_exponent(function, w, step=1e-3):
    """d ln(alpha) / d ln(wavelength), by a central difference."""
    return -(np.log(function(w * np.exp(step)))
             - np.log(function(w * np.exp(-step)))) / (2 * step)


# ------- second-order amplitude from the time-dependent equation -------
def driven_transfer(d_initial, d_final, V, cycles, steps=400):
    """Two states one photon apart (hbar = omega = 1), each with a
    diagonal drive d*cos(t), joined by a static scattering element V."""
    dt = 2 * np.pi / steps
    period = np.eye(2, dtype=complex)
    for j in range(steps):
        drive = np.cos((j + 0.5) * dt)
        H = np.array([[d_initial * drive, V], [V, 1 + d_final * drive]])
        period = expm(-1j * H * dt) @ period
    total = np.linalg.matrix_power(period, cycles)
    return abs(total[1, 0]) ** 2


V_test, d_i, d_f = 0.002, 0.06, -0.04
amplitude = V_test * (d_i - d_f) / 2
n_cycles = round(0.6 / (2 * np.pi * amplitude))
P_numeric = driven_transfer(d_i, d_f, V_test, n_cycles)
P_formula = np.sin(amplitude * 2 * np.pi * n_cycles) ** 2
P_cancel = driven_transfer(d_i, d_i, V_test, n_cycles)
# residual: higher orders in drive and V, below one per cent here
assert abs(P_numeric / P_formula - 1) < 0.01
assert P_cancel < 1e-4


# ------- golden-rule integral with real phonon energies -------
def alpha_inelastic(w, speed):
    """Absorption with Bose factors and phonon energies retained; c_l is
    held fixed. Stimulated photon emission is omitted (tiny for x > 20)."""
    density = c_l / speed**2
    u, weight = roots_genlaguerre(24, 0.5)
    weight = weight / weight.sum()
    E = (kT * u)[:, None]
    k = np.sqrt(2 * m * E) / hbar
    cosine, w_cos = np.polynomial.legendre.leggauss(40)
    total = 0.0
    for sign in (1, -1):                     # phonon emitted, absorbed
        k2 = np.sqrt(2 * m * (E + hbar * w)) / hbar + 0 * cosine
        for _ in range(40):
            q = np.sqrt(k**2 + k2**2 - 2 * k * k2 * cosine)
            k2 = np.sqrt(2 * m * (E + hbar * w - sign * hbar * speed * q)) / hbar
        q = np.sqrt(k**2 + k2**2 - 2 * k * k2 * cosine)
        slope = hbar**2 * k2 / m + sign * hbar * speed * (k2 - k * cosine) / q
        bose = 1 / np.expm1(hbar * speed * q / kT)
        V2 = Xi**2 * hbar * q / (2 * density * speed) * (bose + (1 + sign) / 2)
        integrand = k2**2 / slope * V2 * q**2 / 3 / (2 * np.pi) ** 2
        total += weight @ (integrand @ w_cos)
    rate_per_field2 = 2 * np.pi / hbar * (e / (2 * m * w**2)) ** 2 * total
    return N * hbar * w * rate_per_field2 / (n_index * eps0 * c / 2)


alpha_model = alpha_closed(omega)
alpha_slow = alpha_inelastic(omega, v_sound / 30)
alpha_real = alpha_inelastic(omega, v_sound)
assert abs(alpha_slow / alpha_model - 1) < 1e-3
assert abs(alpha_real / alpha_model - 1) < 0.05

# Power law from the explicit integral, deep in the asymptotic regime
x_deep = 200.0
slope_deep = wavelength_exponent(
    lambda w: alpha_inelastic(w, v_sound / 100), x_deep * kT / hbar)
# next term of the expansion is about 7.5/x^2 = 2e-4
assert abs(slope_deep - (1.5 + 15 / (4 * x_deep))) < 1e-3


# ------- thermal factor from absorption minus stimulated emission -------
def thermal_factor_quadrature(x):
    norm = 2 / np.sqrt(np.pi)
    up = quad(lambda u: norm * np.sqrt(u * (u + x)) * (2 * u + x) * np.exp(-u),
              0, 60, epsabs=0, epsrel=1e-10, limit=300)[0]
    down = quad(lambda u: norm * np.sqrt(u * (u - x)) * (2 * u - x) * np.exp(-u),
                x, x + 60, epsabs=0, epsrel=1e-10, limit=300)[0]
    return (up - down) / x**1.5


for x in (0.5, 5.0, x_example):
    assert abs(thermal_factor_quadrature(x) / thermal_factor(x) - 1) < 1e-7


# ------- classical limit from the Boltzmann relaxation rate -------
def relaxation_rate(E):
    states = (2 * m) ** 1.5 * np.sqrt(E) / (4 * np.pi**2 * hbar**3)
    return 2 * np.pi / hbar * coupling * states


norm_transport = quad(lambda u: u**1.5 * np.exp(-u), 0, 60)[0]
mean_rate = relaxation_rate(kT) * quad(
    lambda u: np.sqrt(u) * u**1.5 * np.exp(-u), 0, 60)[0] / norm_transport
mean_time = quad(lambda u: u * np.exp(-u), 0, 60)[0] / (
    norm_transport * relaxation_rate(kT))
mobility = e * mean_time / m


def alpha_classical(w):
    return N * e**2 * mean_rate / (n_index * eps0 * c * m * w**2)


w_low = 0.01 * kT / hbar
assert abs(alpha_closed(w_low) / alpha_classical(w_low) - 1) < 1e-3
assert abs(wavelength_exponent(alpha_closed, w_low) - 2) < 1e-3

# ------- neglected: anisotropic mass, by integration over an ellipsoid -------
polar, w_polar = np.polynomial.legendre.leggauss(80)
azimuth = 2 * np.pi * np.arange(64) / 64
sine = np.sqrt(1 - polar**2)[:, None]
direction = np.array([sine * np.cos(azimuth), sine * np.sin(azimuth),
                      polar[:, None] + 0 * azimuth])
polarisation = np.array([0.48, 0.60, 0.64])


def ellipsoid_strength(masses):
    inv = 1 / np.array(masses)
    s = np.einsum('i,ijk->jk', inv, direction**2)
    k_surface = np.sqrt(2 / s)
    velocity = k_surface * np.einsum('i,ijk->jk', inv * polarisation, direction)
    return w_polar @ (k_surface / s * velocity**2).mean(axis=1)


ml, mt, md = m_long / m0, m_trans / m0, m / m0
valleys = [(ml, mt, mt), (mt, ml, mt), (mt, mt, ml)]
aniso_ratio = (np.mean([ellipsoid_strength(v) for v in valleys])
               / ellipsoid_strength((md, md, md)))
m_cond = 3 / (1 / m_long + 2 / m_trans)
assert abs(aniso_ratio / (m / m_cond) - 1) < 1e-6

# ------- neglected: nonparabolic band E(1 + a E) = hbar^2 k^2 / 2m -------
a_np = 0.5 / e


def states_times_velocity2(E, a):
    def k_of(En):
        return np.sqrt(2 * m * En * (1 + a * En)) / hbar
    h = 1e-4 * E
    return k_of(E) ** 2 * 2 * h / (k_of(E + h) - k_of(E - h))


np_ratio = states_times_velocity2(photon, a_np) / states_times_velocity2(photon, 0)
np_formula = (1 + a_np * photon) ** 1.5 / (1 + 2 * a_np * photon)
assert abs(np_ratio / np_formula - 1) < 1e-5


# ------- neglected: intervalley phonons (cold initial carriers) -------
def intervalley_ratio(D, phonon, n_valleys):
    bose = 1 / np.expm1(phonon / kT)
    strength = n_valleys * hbar**2 * D**2 / (2 * rho * phonon)
    r = phonon / photon
    return strength * ((bose + 1) * (1 - r) ** 1.5
                       + bose * (1 + r) ** 1.5) / coupling


D_g, D_f = 11e10 * e, 2e10 * e                 # J/m
E_g, E_f = 0.062 * e, 0.059 * e
ratio_g = intervalley_ratio(D_g, E_g, 1)
ratio_f = intervalley_ratio(D_f, E_f, 4)

# ------- neglected: ionised impurities, degeneracy -------
q_final = np.sqrt(2 * m * photon) / hbar
eps_static = 11.7
ratio_impurity = N * (e**2 / (eps_static * eps0 * q_final**2)) ** 2 / coupling
N_c = 12 * (m * kT / (2 * np.pi * hbar**2)) ** 1.5

# ------- neglected: direct transitions to the next conduction band -------
# Near X: H = common + b*kz*sigma_z + (hbar^2/M)*kx*ky*sigma_x
lattice = 0.543e-9
k_valley = 0.15 * 2 * np.pi / lattice          # valley distance from X
M_mix = 0.235 * m0
b = hbar**2 * k_valley / m_long
gap_valley = 2 * b * k_valley
gap_width = 2 * b * np.sqrt(m_long * kT) / hbar
v2_formula = 2 / 3 * m_trans * kT / M_mix**2
nodes, w_nodes = np.polynomial.hermite.hermgauss(12)
w_nodes = w_nodes / w_nodes.sum()
k_nodes = np.sqrt(2 * m_trans * kT) / hbar * nodes
kz_resonant = photon / (2 * b)
sigma_x, sigma_z = np.array([[0, 1], [1, 0]]), np.diag([1, -1])
mix = hbar**2 / M_mix
v2_numeric = 0.0
for kx, wx in zip(k_nodes, w_nodes):
    for ky, wy in zip(k_nodes, w_nodes):
        H = (b * kz_resonant * sigma_z + mix * kx * ky * sigma_x) / e
        states = np.linalg.eigh(H)[1]
        for dH in (mix * ky * sigma_x, mix * kx * sigma_x, b * sigma_z):
            element = states[:, 0] @ dH @ states[:, 1] / hbar
            v2_numeric += wx * wy * element**2 / 3
assert abs(v2_numeric / v2_formula - 1) < 0.05   # small band mixing
gap_density = (np.exp(-0.5 * ((photon - gap_valley) / gap_width) ** 2)
               / (np.sqrt(2 * np.pi) * gap_width))
alpha_direct = (np.pi * N * e**2 * v2_numeric * gap_density
                / (n_index * eps0 * c * omega))

# ---------------- printed results ----------------
print(f"Temperature: {T:.0f} K; density: {N*1e-6:.1e} cm^-3")
print(f"Wavelength: {wavelength*1e9:.0f} nm; index: {n_index:.2f}")
print(f"Deformation potential: {Xi/e:.1f} eV")
print(f"Elastic constant: {c_l*1e-9:.0f} GPa; density: {rho:.0f} kg/m^3")
print(f"Masses long., trans.: {ml:.2f}, {mt:.2f} m0")
print(f"Density-of-states mass m: {md:.4f} m0")
print(f"Conductivity mass: {m_cond/m0:.4f} m0")
print(f"Photon energy: {photon/e:.4f} eV; kT: {kT/e*1e3:.2f} meV")
print(f"x = photon energy/kT: {x_example:.2f}")
print(f"Sound speed: {v_sound:.0f} m/s")
print(f"Acoustic mobility of model: {mobility*1e4:.0f} cm^2/Vs")
print(f"Mean classical scattering rate: {mean_rate:.3e} 1/s")
print(f"Two-level transfer, numeric: {P_numeric:.5f}")
print(f"Two-level transfer, formula: {P_formula:.5f}")
print(f"Transfer with equal drives: {P_cancel:.1e}")
print(f"alpha_inf: {alpha_asymptotic(omega)/100:.5f} cm^-1")
print(f"Thermal factor F: {thermal_factor(x_example):.4f}")
print(f"alpha, acoustic model: {alpha_model/100:.5f} cm^-1")
print(f"alpha, acoustic model: {alpha_model/100*10/np.log(10):.4f} dB/cm")
print(f"alpha, slow-sound integral: {alpha_slow/100:.5f} cm^-1")
print(f"alpha, real phonon energies: {alpha_real/100:.5f} cm^-1")
print(f"alpha, classical: {alpha_classical(omega)/100:.5f} cm^-1")
print(f"Quantum/classical ratio: {alpha_model/alpha_classical(omega):.3f}")
print(f"Exponent from integral at x = {x_deep:.0f}: {slope_deep:.4f}")
print(f"1.5 + 15/(4x) at x = {x_deep:.0f}: {1.5+15/(4*x_deep):.4f}")
print(f"1.5 + 15/(4x) in example: {1.5+15/(4*x_example):.4f}")
print("wavelength nm | x | alpha cm^-1 | local exponent")
for nm in (1310, 1550, 2000, 3000, 5000, 10000):
    w = 2 * np.pi * c / (nm * 1e-9)
    print(f"{nm:6d} | {hbar*w/kT:6.2f} | {alpha_closed(w)/100:.5f} | "
          f"{wavelength_exponent(alpha_closed, w):.4f}")
print("Sizes of neglected effects at the example wavelength:")
print(f"Phonon wavevector: {q_final*1e-9:.3f} 1/nm")
print(f"Phonon energy: {hbar*v_sound*q_final/e*1e3:.2f} meV")
print(f"Real-phonon change of alpha: {100*(alpha_real/alpha_model-1):.2f} %")
print(f"Anisotropic-mass factor: {aniso_ratio:.4f}")
print(f"Nonparabolicity (0.5 1/eV) factor: {np_ratio:.4f}")
print(f"g phonon: {D_g/e*1e-2:.1e} eV/cm, {E_g/e*1e3:.0f} meV")
print(f"f phonon: {D_f/e*1e-2:.1e} eV/cm, {E_f/e*1e3:.0f} meV, 4 valleys")
print(f"g, f absorption/acoustic: {ratio_g:.3f}, {ratio_f:.3f}")
print(f"Impurity/acoustic, Born, cold carriers (eps {eps_static:.1f}): {ratio_impurity:.5f}")
print(f"Density/effective density of states: {N/N_c:.5f}")
print(f"Valley distance from X: {k_valley*1e-9:.3f} 1/nm")
print(f"Band-mixing mass: {M_mix/m0:.3f} m0")
print(f"Next-band gap, width: {gap_valley/e:.3f}, {gap_width/e:.3f} eV")
print(f"Direct interband alpha: {alpha_direct/100:.4f} cm^-1")
print(f"Direct interband/acoustic: {alpha_direct/alpha_model:.2f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature: 300 K; density: 1.0e+17 cm^-3
Wavelength: 1550 nm; index: 3.45
Deformation potential: 9.0 eV
Elastic constant: 166 GPa; density: 2330 kg/m^3
Masses long., trans.: 0.92, 0.19 m0
Density-of-states mass m: 0.3214 m0
Conductivity mass: 0.2583 m0
Photon energy: 0.7999 eV; kT: 25.85 meV
x = photon energy/kT: 30.94
Sound speed: 8441 m/s
Acoustic mobility of model: 2138 cm^2/Vs
Mean classical scattering rate: 2.897e+12 1/s
Two-level transfer, numeric: 0.31819
Two-level transfer, formula: 0.31886
Transfer with equal drives: 9.2e-09
alpha_inf: 0.02314 cm^-1
Thermal factor F: 1.1245
alpha, acoustic model: 0.02602 cm^-1
alpha, acoustic model: 0.1130 dB/cm
alpha, slow-sound integral: 0.02602 cm^-1
alpha, real phonon energies: 0.02648 cm^-1
alpha, classical: 0.01878 cm^-1
Quantum/classical ratio: 1.386
Exponent from integral at x = 200: 1.5185
1.5 + 15/(4x) at x = 200: 1.5188
1.5 + 15/(4x) in example: 1.6212
wavelength nm | x | alpha cm^-1 | local exponent
  1310 |  36.61 | 0.01987 | 1.5970
  1550 |  30.94 | 0.02602 | 1.6137
  2000 |  23.98 | 0.03941 | 1.6440
  3000 |  15.99 | 0.07770 | 1.7075
  5000 |   9.59 | 0.19095 | 1.8193
 10000 |   4.80 | 0.71770 | 1.9957
Sizes of neglected effects at the example wavelength:
Phonon wavevector: 2.598 1/nm
Phonon energy: 14.43 meV
Real-phonon change of alpha: 1.76 %
Anisotropic-mass factor: 1.2443
Nonparabolicity (0.5 1/eV) factor: 0.9203
g phonon: 1.1e+09 eV/cm, 62 meV
f phonon: 2.0e+08 eV/cm, 59 meV, 4 valleys
g, f absorption/acoustic: 1.563, 0.224
Impurity/acoustic, Born, cold carriers (eps 11.7): 0.00260
Density/effective density of states: 0.00364
Valley distance from X: 1.736 1/nm
Band-mixing mass: 0.235 m0
Next-band gap, width: 0.499, 0.161 eV
Direct interband alpha: 0.2020 cm^-1
Direct interband/acoustic: 7.76
ALL CHECKS PASSED
```
